# Subthreshold swing of source-drain tunnelling through a parabolic barrier

## The decision at stake

A calculation of the off-state current of a short transistor must begin with a choice of energy range. If only electrons above the top of the source-drain barrier are counted, the subthreshold swing is proportional to temperature, and cooling steepens the turn-off. If electrons passing under the top dominate, the swing stays finite on cooling, and a thermionic calculation misses the leakage. For a high parabolic barrier the form of the swing is governed by a comparison of the thermal energy $kT$ with $\hbar\omega/2\pi$, where $\omega$ measures the barrier's curvature.

## Model and conventions

Along the transport direction $x$ an electron of mass $m$ has the potential energy

$$V(x)=V_0-\tfrac12 m\omega^2x^2 .$$

Transport is coherent, through one spin-degenerate subband. The source Fermi level is $\mu$, and $\varphi=V_0-\mu>0$ is the height of the top above it. The gate shifts the barrier rigidly,

$$dV_0=-\alpha e\,dV_g,\qquad e>0,$$

with $\mu$, $\omega$ and the drain bias held fixed. Perfect control means $\alpha=1$. The swing is the gate voltage per decade of current $I$:

$$S=\frac{dV_g}{d\log_{10}I}=\frac{\ln10}{d\ln I/dV_g}=\frac{\ln 10}{\alpha e}\left(-\frac{d\ln I}{dV_0}\right)^{-1}. \tag{1}$$

The minus sign comes from the gate relation: a higher gate voltage lowers the barrier. What remains is to find how $\ln I$ depends on $V_0$.

## Transmission of the parabola

Let $y=x\sqrt{m\omega/\hbar}$ and $p=-i\,d/dy$, so that $[y,p]=i$. The kinetic energy becomes $\hbar\omega p^2/2$ and the parabola $-\hbar\omega y^2/2$. With $\epsilon=(E-V_0)/\hbar\omega$ the Schrödinger equation is

$$\tfrac12(p^2-y^2)\psi=\epsilon\psi .$$

Introduce

$$u=\frac{y+p}{\sqrt2},\qquad v=\frac{p-y}{\sqrt2},\qquad [u,v]=\tfrac12\big([y,p]-[p,y]\big)=i .$$

In the sum $uv+vu$ the products $yp$ and $py$ cancel, leaving $p^2-y^2$. The scaled Hamiltonian is therefore $h=\frac12(uv+vu)$.

These variables separate past from future. In the time $\tau=\omega t$ the classical equations are $\dot y=p$, $\dot p=y$, so $\dot u=u$ and $\dot v=-v$. Since $y=(u-v)/\sqrt2$, at late times the sign of $u$ tells on which side the particle leaves. At early times $y\approx-v/\sqrt2$, so $v>0$ means arrival from the left.

In the $v$ representation $u=i\,d/dv$, and $uv=vu+i$ gives

$$h=vu+\frac i2=i\left(v\frac{d}{dv}+\frac12\right).$$

The eigenvalue equation $h\phi=\epsilon\phi$ becomes $v\phi'=(-\frac12-i\epsilon)\phi$. A wave arriving from the left alone is

$$\phi(v)=v^{-1/2-i\epsilon}\ \ (v>0),\qquad \phi(v)=0\ \ (v<0).$$

To see where it goes, transform to $u$. There $v=-i\,d/du$, whose eigenfunctions are $e^{iuv}/\sqrt{2\pi}$, so

$$\chi(u)=\frac1{\sqrt{2\pi}}\int_0^\infty v^{-1/2-i\epsilon}e^{iuv-\delta v}dv
=\frac{\Gamma(\frac12-i\epsilon)}{\sqrt{2\pi}}(\delta-iu)^{-1/2+i\epsilon},$$

with $\delta\to0^+$ to ensure convergence. For $u>0$ the base is $|u|e^{-i\pi/2}$, and its power contains the real factor $e^{(-i\pi/2)(i\epsilon)}=e^{\pi\epsilon/2}$. For $u<0$ the base is $|u|e^{+i\pi/2}$, and the factor is $e^{-\pi\epsilon/2}$. Hence

$$|u|\,|\chi(u)|^2=\frac{|\Gamma(\frac12-i\epsilon)|^2}{2\pi}\,e^{\pm\pi\epsilon},\qquad u\gtrless0 .$$

This is a probability flux. In the $u$ representation $i\partial_\tau\chi=h\chi$ reads $\partial_\tau\chi=-u\chi'-\frac12\chi$, which gives

$$\partial_\tau|\chi|^2=-\partial_u\big(u|\chi|^2\big).$$

The same argument in $v$ gives the incoming flux $v|\phi|^2=1$. The reflection formula $\Gamma(z)\Gamma(1-z)=\pi/\sin\pi z$ at $z=\frac12-i\epsilon$ yields $|\Gamma(\frac12-i\epsilon)|^2=\pi/\cosh\pi\epsilon$. The flux to the right is then

$$\mathcal T=\frac{e^{\pi\epsilon}}{2\cosh\pi\epsilon}=\frac1{1+e^{-2\pi\epsilon}},$$

and the flux to the left is $1-\mathcal T$. Writing $a=2\pi/\hbar\omega$,

$$\mathcal T(E)=\frac{1}{1+e^{a(V_0-E)}} . \tag{2}$$

No semiclassical approximation has been made. The transmission is one half at the top, and far below it $\mathcal T\approx e^{-a(V_0-E)}$. Direct integration of the wave equation at $\epsilon=-1.2,\,-0.5,\,0,\,0.4$ agrees with (2) to a relative error of $1.3\times10^{-5}$.

## Current and swing at zero temperature

In an energy interval $dE$, the one-dimensional density of states per direction and spin, $dE/(2\pi\hbar|v_x|)$, times the velocity $|v_x|$ gives a rate $dE/h$, where $h=2\pi\hbar$ from here on is Planck's constant. With two spins,

$$I=\frac{2e}{h}\int \mathcal T(E)\,[f_S(E)-f_D(E)]\,dE .$$

Take a drain bias large enough that $f_D=0$ where it matters, and a source band that extends far below $\mu$. At $T=0$ the upper limit is $\mu$. With $w=a(V_0-E)$,

$$I=\frac{2e}{ha}\int_{a\varphi}^{\infty}\frac{dw}{1+e^w}
=\frac{2e}{ha}\Big[-\ln(1+e^{-w})\Big]_{a\varphi}^{\infty}
=\frac{2e}{ha}\ln(1+e^{-a\varphi}).$$

Let $n=e^{-a\varphi}$, so $dn/dV_0=-an$. Then

$$-\frac{d\ln I}{dV_0}=\frac{an}{(1+n)\ln(1+n)},\qquad
S=\frac{\ln10}{\alpha ea}\,\frac{(1+n)\ln(1+n)}{n}.$$

For small $n$ the last fraction is $1+n/2+O(n^2)$. Deep below the top,

$$\boxed{S\to\frac{\ln10}{\alpha ea}=\frac{\ln(10)\,\hbar\omega}{2\pi\alpha e}},\qquad
S_0=\frac{\ln(10)\,\hbar\omega}{2\pi e}\ \text{ for }\alpha=1. \tag{3}$$

When the top reaches the Fermi level, $n=1$ and the swing has risen to $2\ln2\approx1.39$ times this value.

## Why temperature drops out, and where it returns

Define $\theta=akT=T/T_c$, with $T_c=\hbar\omega/(2\pi k)$. Deep below the top, replace $\mathcal T$ by $e^{-a(V_0-E)}$ and set $s=(E-\mu)/kT$:

$$\int\mathcal T f_S\,dE\approx kT\,e^{-a\varphi}J(\theta),\qquad
J(\theta)=\int_{-\infty}^{\infty}\frac{e^{\theta s}}{1+e^s}ds .$$

The integral converges for $0<\theta<1$. To evaluate it, integrate around the strip between ${\rm Im}\,s=0$ and $2\pi$. On the upper edge the integrand is multiplied by $e^{2\pi i\theta}$, and the enclosed pole at $s=i\pi$ has residue $-e^{i\pi\theta}$. Thus $(1-e^{2\pi i\theta})J=-2\pi i\,e^{i\pi\theta}$, or $J=\pi/\sin\pi\theta$. Since $kT=\theta/a$,

$$I\approx\frac{2e}{ha}\,e^{-a\varphi}\,\frac{\pi\theta}{\sin\pi\theta},\qquad T<T_c. \tag{4}$$

Temperature changes the prefactor but not the exponent, so (3) still holds. It is the asymptotic swing that is temperature-independent, not the current.

The replacement of $\mathcal T$ can be controlled. With $r=e^{-a(V_0-E)}$ its error is $r-r/(1+r)=r^2/(1+r)$, which is at most $r^\lambda$ for any $1\le\lambda\le2$. Choose $\lambda>1$ with $\lambda\theta<1$. The same integral then bounds the error in $\int\mathcal Tf_S\,dE$ by

$$\frac1a e^{-\lambda a\varphi}\frac{\pi\theta}{\sin\pi\lambda\theta}.$$

Relative to the result it falls as $e^{-(\lambda-1)a\varphi}$. The derivative of $r^2/(1+r)$ with respect to $V_0$ is at most $2a$ times the function itself, so the error in the slope vanishes too. Close to $T_c$, however, $\lambda$ must approach 1, and a much higher barrier is needed. The practical conditions are

$$a\varphi\gg1,\qquad \varphi\left(\frac1{kT}-a\right)\gg1 .$$

At $T=T_c$ set $t=e^{a(E-\mu)}$. The integral over energy is elementary:

$$I=\frac{2e}{ha}\int_0^\infty\frac{dt}{(t+e^{a\varphi})(t+1)}
=\frac{2e}{ha}\,\frac{a\varphi}{e^{a\varphi}-1}.$$

For a high barrier $-d\ln I/dV_0\approx a-1/\varphi$, so the swing approaches $S_0$ from above, and slowly.

For $T>T_c$ the important energies lie near the top, where $f_S\approx e^{-(E-\mu)/kT}$. With $s=a(E-V_0)$,

$$I\approx\frac{2e}{ha}e^{-\varphi/kT}\int_{-\infty}^{\infty}\frac{e^{(1-1/\theta)s}}{1+e^{-s}}\,e^{-s}ds
=\frac{2e}{ha}e^{-\varphi/kT}\frac{\pi}{\sin(\pi/\theta)} .$$

The integral is $J(1-1/\theta)$ after multiplying numerator and denominator by $e^s$. The swing is now $\ln(10)kT/(\alpha e)$.

Both regimes follow from one picture. Between $\mu$ and $V_0$ the integrand varies as $e^{(a-1/kT)E}$. Below $T_c$ it falls with energy and the current flows near the source Fermi level; above $T_c$ it rises and the current moves towards the top. Only the slope is then thermionic. A count of electrons above the top with unit transmission gives $(2e/h)\,kT\,e^{-\varphi/kT}$, smaller than the full current by the factor $(\pi/\theta)/\sin(\pi/\theta)$, which is 3.5 at $\theta=1.32$, 1.57 at $\theta=2$ and 1.21 at $\theta=3$. At $\theta=2$ half of the current still passes under the top.

## What else leaves the slope alone

In the tunnelling regime $\mathcal T=e^{-aV_0}e^{aE}$. The first factor leaves the energy integral whatever the occupation, provided the occupation is fixed while the gate moves and the current still flows well below the top. A band edge in the source, a non-degenerate source, or a small fixed drain bias therefore changes the prefactor alone. In a wide channel, transverse energy $E_t$ replaces $E$ by $E-E_t$ in $\mathcal T$, which again leaves $e^{-aV_0}$ outside the sum. Quadrature for these four cases at $\theta=0.3$ and $a\varphi=20$ gives slopes equal to $a$ within a relative $2.7\times10^{-8}$.

## When the curvature follows the gate

Suppose instead that the barrier keeps a fixed base width $L$. Measure $V_0$ from the source band edge. Then $V_0=\frac12m\omega^2(L/2)^2$, so $\omega\propto V_0^{1/2}$ and $da/dV_0=-a/(2V_0)$. The exponent changes at the rate

$$\frac{d(a\varphi)}{dV_0}=a+\varphi\frac{da}{dV_0}=a\left(1-\frac{\varphi}{2V_0}\right),
\qquad S\approx\frac{S_0}{\alpha\,(1-\varphi/2V_0)} . \tag{5}$$

A higher barrier is now also a sharper one, which partly offsets the loss of transmission. The prefactor $1/a$ in the current adds a smaller correction. At zero temperature, with a deep band and $a\varphi\gg1$, the current is proportional to $e^{-a\varphi}/a$, so

$$-\frac{d\ln I}{dV_0}\approx a\left(1-\frac{\varphi}{2V_0}\right)-\frac1{2V_0}. \tag{6}$$

Thus (3) requires fixed curvature even for a small gate step: a curvature that varies with the gate enters the first derivative.

## Worked example: a short GaAs channel at 77 K

Take $m=0.067\,m_0$ and a curvature $K=m\omega^2=0.030\ \mathrm{eV/nm^2}$. The top is $0.30$ eV above the source band edge and the Fermi level $0.10$ eV above it, so $\varphi=0.20$ eV. The drain bias is $0.5$ V and $\alpha=1$. The widths at the band edge and at the Fermi level are

$$2\sqrt{\frac{2(0.30)}{0.030}}=8.94\ \mathrm{nm},\qquad
2\sqrt{\frac{2(0.20)}{0.030}}=7.30\ \mathrm{nm}.$$

The curvature gives $\hbar\omega=\hbar\sqrt{K/m}=184.7$ meV. Therefore

$$\frac{\hbar\omega}{2\pi}=29.40\ \mathrm{meV},\qquad T_c=341\ \mathrm K,$$
$$S_0=2.303\times29.40\ \mathrm{mV}=67.7\ \mathrm{mV/decade}=0.0677\ \mathrm{V/decade}.$$

At 77 K the thermionic limit is 15.3 mV/decade, less than a quarter of this.

For the current, $a\varphi=200/29.40=6.80$ and $e^{-a\varphi}=1.11\times10^{-3}$. The scale $2e/(ha)$ is $2.278\ \mu$A. At $\theta=0.226$ the thermal factor in (4) is 1.089. The missing states below the source band edge remove about $e^{-100/29.40}=0.033$ from it, leaving 1.056. Thus

$$I\approx2.278\ \mu\mathrm A\times1.11\times10^{-3}\times1.056\approx2.67\ \mathrm{nA}$$

per subband, the value found by quadrature. Raising $\varphi$ from 0.20 to 0.25 eV reduces the current to 0.487 nA. The fall is $\log_{10}(2.6677/0.4873)=0.7383$ decade in 50 mV, or 67.7 mV/decade.

With this barrier held fixed, the local swing is 67.7 mV/decade at both 4 K and 77 K, and 67.9 at 150 K. At 300 K it is 74.4, above both $S_0$ and the thermionic limit of 59.5. Although $T<T_c$, here $\varphi(1/kT-a)\approx0.9$, so the second condition for the asymptotic result fails. At 450 K the swing is 97.0, still above its thermionic limit of 89.3. At these two temperatures the larger of the two limiting swings thus underestimates the swing by 8 to 9% for this barrier height.

## How real devices change the number

The mass and the low-temperature gap of 1.5 eV used here are rough values for GaAs. The Fermi level corresponds to about $2.5\times10^{18}\ \mathrm{cm^{-3}}$ electrons, a heavily doped n-type source, if the source is bulk material with a parabolic band; a single subband filled to the same depth in a 5 nm by 5 nm wire would hold about $1.1\times10^{19}\ \mathrm{cm^{-3}}$. A 9 nm barrier represents an aggressively scaled channel. The parabola meets the source with a slope of $\sqrt{2KV_0}=0.134$ eV/nm, with $V_0$ measured from the band edge. In a one-dimensional depletion estimate, a source of this doping can hold only about 0.05 V/nm for 0.30 V of band bending, so a real barrier would spread into the source and be wider. If a depletion tail for this doping (relative permittivity 12.9, curvature $0.0035\ \mathrm{eV/nm^2}$) is joined smoothly to the parabola, only the top 0.03 eV on the source side stays parabolic. With $K$ and the doping fixed, the swing at 77 K then falls to about 48 mV/decade with a tail on the source side, and to about 45 with tails on both sides. The example illustrates the formulas and is not a prediction for a particular device. Fixed curvature is also at risk, because a gate over a short channel generally changes the shape of the barrier as well as its height. With fixed base width, (5) gives 102 mV/decade and (6) gives about 110. A numerical solution at 77 K with flat contacts, both placed at the source band edge, also gives 110, some 60% above $S_0$. Its potential leaves out the further drop towards the drain. With the 0.5 V drop included and the two ends of the parabola held 11.8 nm apart, the swing is about 85 mV/decade, 26% above $S_0$. Equation (6) omits the thermal factor and contact reflection, so its agreement with the numerical solution without the drain drop, both at about 110 mV/decade, should not be taken as a measure of its accuracy.

Flat contacts by themselves matter little here: cutting off the parabola at the source band edge on both sides, with $K$ fixed, gives 67.8 mV/decade.

The remaining estimates change one assumption at a time, keeping $K$ fixed. Their effects should not simply be added.

**Two-band dispersion.** At depth $U$ below the local band edge, the decay constant satisfies $\kappa^2=(2m/\hbar^2)U(1-U/E_g)$. Put $U=\varphi(1-s^2)$, with $x=s\sqrt{2\varphi/K}$. To first order in $\varphi/E_g$ the semiclassical exponent is

$$2\int\kappa\,dx=\frac{4\varphi}{\hbar\omega}\int_{-1}^{1}\left[\sqrt{1-s^2}-\frac{\varphi}{2E_g}(1-s^2)^{3/2}\right]ds
=a\varphi\left(1-\frac{3\varphi}{8E_g}\right),$$

because the two integrals are $\pi/2$ and $3\pi/8$. Its slope is $a(1-3\varphi/4E_g)=0.90a$, which raises the swing to about 75 mV/decade. Quadrature of the exponent without the expansion gives about 76. Both figures use the slope of the exponent at the Fermi level.

**Thin body.** Hard walls 5 nm apart put the lowest subband at $E_1=0.198$ eV in the two-band model. The in-plane mass grows by $1+2E_1/E_g=1.26$. Since $\omega=\sqrt{K/m}$, this change of mass alone would lower the swing to $67.7/\sqrt{1.26}\approx60$ mV/decade. The smaller decay constant deeper in the gap, described under two-band dispersion, offsets much of that fall.

**Gate control.** For $\alpha=0.9$ the swing is $67.7/0.9\approx75$ mV/decade.

Two other current paths can be checked by energy. An electron starting at the top can gain at most $0.30+0.50=0.80$ eV on the way to the drain band edge, 0.70 eV short of the gap, so impact ionization is not expected in this simple energy balance. The valence edge under the top is at $0.30-1.50=-1.20$ eV, below the drain conduction edge at $-0.50$ eV, so there is no energy window for direct band-to-band tunnelling. Gate leakage, phonon-assisted tunnelling and the self-consistent charge are not included.

For a barrier that is nearly parabolic from its top down to the source Fermi level, the first comparison is $T$ with $T_c$. The second is how $\omega$ changes with gate voltage: in this example, that raises the swing by about 25 to 60%, depending on whether the drain drop is included, while depletion tails, which remove the parabolic shape, lower it by about 30%. For other shapes the curvature at the top does not settle the question, and the transmission must be calculated at the energies that carry the current. The numerical output lists the values to more digits.

## Numbers as computed

```
Max relative error, integrated transmission: 1.3e-05
Max error, Fourier-integral fluxes: 4.9e-10
Max slope error, T/Tc = 0.1, 0.3, 0.6: 2.0e-06
Max slope error, source/bias/width variants: 2.7e-08
Effective mass: 0.067 m0
Band gap (rough): 1.50 eV
Source Fermi level above band edge: 0.10 eV
Source electron density for that level, T=0: 2.49e+18 cm^-3
Barrier curvature K: 0.030 eV/nm^2
Barrier top above source band edge: 0.30 eV
Barrier top above Fermi level, phi: 0.20 eV
Drain bias: 0.50 V
Barrier width at its base: 8.94 nm
Tunnelling length at the Fermi level: 7.30 nm
hbar omega: 184.7 meV
hbar omega/(2 pi): 29.40 meV
Crossover temperature Tc: 341.2 K
Tunnelling swing S0: 67.69 mV/decade
Tunnelling swing S0: 0.06769 V/decade
Exponent a*phi: 6.803
Current scale 2e/(h a): 2.278 uA
Current per subband, 77 K, phi=0.15 eV: 14.5656 nA
Current per subband, 77 K, phi=0.20 eV: 2.6677 nA
Current per subband, 77 K, phi=0.25 eV: 0.4873 nA
T/Tc at 77 K: 0.2257
Thermal prefactor at 77 K, deep band: 1.0890
T=4 K: local swing 67.73, thermionic limit 0.79 mV/decade
T=77 K: local swing 67.74, thermionic limit 15.28 mV/decade
T=150 K: local swing 67.85, thermionic limit 29.76 mV/decade
T=300 K: local swing 74.37, thermionic limit 59.53 mV/decade
T=450 K: local swing 97.00, thermionic limit 89.29 mV/decade
Swing, flat contacts, top 0.30 eV, 77 K: 67.84 mV/decade
Swing, flat contacts, top 1.00 eV, 77 K: 67.52 mV/decade
Swing, fixed base width, solved: 109.63 mV/decade
Swing, fixed base width, formula: 101.54 mV/decade
Swing with two-band dispersion: 75.59 mV/decade
Body thickness: 5.0 nm
Subband energy in that body: 0.198 eV
Mass increase factor in that body: 1.264
Swing with that heavier mass: 60.20 mV/decade
Swing for gate control 0.9: 75.21 mV/decade
Margin to impact ionization: 0.70 eV
Margin to band-to-band tunnelling: 0.70 eV
```
